# Quantum Momentum and Decoherence in Coupled-Trajectory Dynamics: a numerical check

```python
"""
Coupled-trajectory mixed quantum-classical equations from exact factorization.

Psi = chi * Phi, <Phi|Phi> = 1, n = |chi|^2, velocity field v = P/M,
quantum momentum Q = -hbar n'/(2n), covariant momentum D = -i hbar d/dx - A.
Result under test: without nonadiabatic coupling, the branch population rho_l
changes along the flow v by
  (2Q/(hbar M)) rho_l (f_l - fbar)      [kept: decoherence term]
  - d/dx[rho_l (f_l - fbar)]/M          [dropped by the trajectory method]
where f_l is the branch phase gradient. The trajectories replace differences
of f_l by accumulated force differences. This needs branches that start with
equal momenta, as in the two-branch model, and it can fail after a crossing.
The exact laws are compared with wavepackets propagated on a grid, then the
coupled trajectories are compared with the same grid dynamics.
All model numbers are in atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.special import expit, ndtri

hbar = 1.0
fs_per_au = physical_constants["atomic unit of time"][0] * 1e15

npts, box = 1024, 30.0
dx = box / npts
x = -box / 2 + dx * np.arange(npts)
k = 2 * np.pi * np.fft.fftfreq(npts, dx)
TINY = 1e-300


def spectral_derivative(f):
    return np.fft.ifft(1j * k * np.fft.fft(f, axis=-1), axis=-1)


def local_derivative(f):
    """Fourth-order finite difference, safe where the density vanishes."""
    def shifted(s):
        return np.roll(f, -s, axis=-1)
    return (8 * (shifted(1) - shifted(-1))
            - (shifted(2) - shifted(-2))) / (12 * dx)


def make_step(v11, v12, mass, dt):
    """Split-operator step for the potential [[v11, v12], [v12, -v11]]."""
    e = np.hypot(v11, v12)
    angle = e * dt / (2 * hbar)
    c = np.cos(angle)
    s = dt / (2 * hbar) * np.sinc(angle / np.pi)
    kinetic = np.exp(-1j * hbar * k**2 * dt / (2 * mass))

    def half(p):
        return np.array([(c - 1j * s * v11) * p[0] - 1j * s * v12 * p[1],
                         (c + 1j * s * v11) * p[1] - 1j * s * v12 * p[0]])

    def step(p):
        p = half(p)
        p = np.fft.ifft(kinetic * np.fft.fft(p, axis=-1), axis=-1)
        return half(p)
    return step


def gaussian(center, width, momentum):
    g = np.exp(-(x - center)**2 / (4 * width**2) + 1j * momentum * x / hbar)
    return g / np.sqrt(np.sum(abs(g)**2) * dx)


def density(p):
    return np.sum(abs(p)**2, axis=0) + TINY


def momentum_field(p):
    return hbar * np.sum(np.conj(p) * spectral_derivative(p),
                         axis=0).imag / density(p)


# ---- Exact laws with nonadiabatic coupling: avoided-crossing model ----
mass_c, p_start, dt_c = 2000.0, 25.0, 0.5
a_c, c_c = 0.02, 0.01
v11, v12 = a_c * np.tanh(x), c_c * np.exp(-x**2)
dv11, dv12 = a_c / np.cosh(x)**2, -2 * x * v12
step = make_step(v11, v12, mass_c, dt_c)
psi = np.array([gaussian(-3.0, 0.5, p_start), np.zeros(npts, complex)])
n_steps_c = 520
for _ in range(n_steps_c - 1):
    psi = step(psi)
before = psi
now = step(before)
after = step(now)

theta = 0.5 * np.arctan2(v12, v11)
upper = np.array([np.cos(theta), np.sin(theta)])
lower = np.array([-np.sin(theta), np.cos(theta)])
gap = 2 * np.hypot(v11, v12)
dH_upper_lower = (dv11 * (upper[0] * lower[0] - upper[1] * lower[1])
                  + dv12 * (upper[0] * lower[1] + upper[1] * lower[0]))
d_upper_lower = -dH_upper_lower / (gap + TINY)


def upper_population(p):
    return abs(np.sum(upper * p, axis=0))**2 / density(p)


n = density(now)
mask = n > 1e-3 * n.max()
P = momentum_field(now)
v = P / mass_c
lhs_pop = ((upper_population(after) - upper_population(before)) / (2 * dt_c)
           + v * local_derivative(upper_population(now)))
lhs_force = ((momentum_field(after) - momentum_field(before)) / (2 * dt_c)
             + v * local_derivative(P))

phi = now * np.exp(-1j * p_start * x / hbar) / np.sqrt(n)
grad_phi = -1j * hbar * local_derivative(phi)
A = np.sum(np.conj(phi) * grad_phi, axis=0).real
Dphi = grad_phi - A * phi
DDphi = -1j * hbar * local_derivative(Dphi) - A * Dphi
Q = -hbar * local_derivative(n) / (2 * n)
c_up, c_lo = np.sum(upper * phi, axis=0), np.sum(lower * phi, axis=0)
term_nac = -2 * v * (np.conj(c_up) * d_upper_lower * c_lo).real
term_q = 2 * Q / (hbar * mass_c) * (np.conj(c_up)
                                    * np.sum(upper * Dphi, axis=0)).real
term_dd = (np.conj(c_up) * np.sum(upper * DDphi, axis=0)).imag / (hbar * mass_c)
err_pop = (np.max(abs(lhs_pop - term_nac - term_q - term_dd)[mask])
           / np.max(abs(lhs_pop[mask])))
G = np.sum(abs(Dphi)**2, axis=0)
mean_dH = (dv11 * (abs(phi[0])**2 - abs(phi[1])**2)
           + 2 * dv12 * (np.conj(phi[0]) * phi[1]).real)
curv = local_derivative(local_derivative(np.log(n)))
rhs_force = (-mean_dH - local_derivative(n * G) / (n * mass_c)
             + hbar**2 / (4 * mass_c * n) * local_derivative(n * curv))
err_force = (np.max(abs(lhs_force - rhs_force)[mask])
             / np.max(abs(lhs_force[mask])))
assert err_pop < 2e-3, err_pop
assert err_force < 2e-3, err_force


def rms(f, weight, region):
    return np.sqrt(np.sum((weight * f**2)[region]) / np.sum(weight[region]))


print("AVOIDED-CROSSING MODEL (atomic units)")
print(f"mass {mass_c:.0f}, start momentum {p_start:.0f}, "
      f"time {n_steps_c * dt_c:.0f}")
print(f"diabatic a = {a_c}, coupling c = {c_c}, width 0.5, start x = -3")
up_total = np.sum(n * upper_population(now)) * dx
print(f"upper adiabatic population at that time: {up_total:.4f}")
print(f"rms rate, nonadiabatic coupling term: {rms(term_nac, n, mask):.3e}")
print(f"rms rate, quantum-momentum term:      {rms(term_q, n, mask):.3e}")
print(f"rms rate, second-order D^2 term:      {rms(term_dd, n, mask):.3e}")
print(f"relative error, exact population law: {err_pop:.1e}")
print(f"relative error, exact force law:      {err_force:.1e}")

# ---- Two branches under opposite constant forces: grid reference ----
M, sigma, F, w1 = 10000.0, 0.5, 0.02, 0.7
dt, n_steps = 2.0, 800
times = dt * np.arange(n_steps + 1)
step = make_step(-F * x, np.zeros(npts), M, dt)
packet = gaussian(0.0, sigma, 0.0)
states = [np.array([np.sqrt(w1) * packet, np.sqrt(1 - w1) * packet])]
for _ in range(n_steps):
    states.append(step(states[-1]))

mix_exact, coh_exact, spurious_rate = [], [], []
for t, p in zip(times, states):
    n1, n2 = abs(p[0])**2, abs(p[1])**2
    n = density(p)
    mix_exact.append(np.sum(n1 * n2 / n) * dx)
    coh_exact.append(abs(np.sum(np.conj(p[0]) * p[1]) * dx))
    flow = -local_derivative(n) * (n1 / n) * (n2 / n) * 2 * F * t / M
    spurious_rate.append(np.sum(flow) * dx)
mix_exact, coh_exact = np.array(mix_exact), np.array(coh_exact)
spurious = np.sum(spurious_rate) * dt
assert spurious < -0.02, spurious


def branch_terms(index):
    """Both sides of the exact branch-population law on the grid."""
    p = states[index]
    n = density(p)
    region = n > 1e-3 * n.max()
    p_branch = (hbar * (np.conj(p) * spectral_derivative(p)).imag
                / (abs(p)**2 + TINY))
    relative = p_branch[0] - p_branch[1]
    rho = abs(p[0])**2 / n
    rho_next = abs(states[index + 1][0])**2 / density(states[index + 1])
    rho_last = abs(states[index - 1][0])**2 / density(states[index - 1])
    lhs = ((rho_next - rho_last) / (2 * dt)
           + momentum_field(p) / M * local_derivative(rho))
    q = -hbar * local_derivative(n) / (2 * n)
    kept = 2 * q / (hbar * M) * rho * (1 - rho) * relative
    dropped = -local_derivative(rho * (1 - rho) * relative) / M
    error = np.max(abs(lhs - kept - dropped)[region]) / np.max(abs(lhs[region]))
    assert error < 5e-3, error
    mean_relative = np.sum((n * relative)[region]) / np.sum(n[region])
    ratio = rms(dropped, n, region) / rms(kept, n, region)
    return dict(q=q, rho=rho, relative=relative, kept=kept, dropped=dropped,
                lhs=lhs, error=error, mean_relative=mean_relative, ratio=ratio)


early, middle, late = branch_terms(100), branch_terms(200), branch_terms(400)
assert early["ratio"] < 0.2 and late["ratio"] > early["ratio"]
for index, data in ((100, early), (200, middle), (400, late)):
    accumulated = 2 * F * times[index]
    assert abs(data["mean_relative"] / accumulated - 1) < 0.03

# ---- Coupled trajectories with pair-centred quantum momentum ----
n_traj = 300
start = sigma * ndtri((np.arange(n_traj) + 0.5) / n_traj)
# rows: position, momentum, log(rho1/rho2), relative electronic phase
traj = np.array([start, np.zeros(n_traj),
                 np.full(n_traj, np.log(w1 / (1 - w1))), np.zeros(n_traj)])


def trajectory_rhs(t, s):
    pos, mom, logit, _ = s
    mixing = expit(logit) * expit(-logit)
    center = np.sum(mixing * pos) / np.sum(mixing)
    q = hbar * (pos - center) / (2 * sigma**2)
    df = 2 * F * t
    logit_rate = 2 * q * df / (hbar * M)
    force = (F * (expit(logit) - expit(-logit))
             + 2 * q / (hbar * M) * mixing * df**2)
    return np.array([mom / M, force, logit_rate, 2 * F * pos / hbar])


mix_traj, coh_traj, pop_traj = [], [], []
for t in times:
    mixing = expit(traj[2]) * expit(-traj[2])
    mix_traj.append(np.mean(mixing))
    coh_traj.append(abs(np.mean(np.sqrt(mixing) * np.exp(1j * traj[3]))))
    pop_traj.append(np.mean(expit(traj[2])))
    if t == times[-1]:
        break
    k1 = trajectory_rhs(t, traj)
    k2 = trajectory_rhs(t + dt / 2, traj + dt / 2 * k1)
    k3 = trajectory_rhs(t + dt / 2, traj + dt / 2 * k2)
    k4 = trajectory_rhs(t + dt, traj + dt * k3)
    traj = traj + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
mix_traj, coh_traj = np.array(mix_traj), np.array(coh_traj)
pop_traj = np.array(pop_traj)

T = times[-1]
polar = expit(traj[2]) - expit(-traj[2])
momentum_error = np.max(abs(traj[1] - F * T * polar)) / (F * T)
on_first = traj[2] > 0
v_branch = F * T / M
v_first = np.mean(traj[1][on_first]) / M
v_second = np.mean(traj[1][~on_first]) / M
energy = np.mean(traj[1]**2 / (2 * M) - F * polar * traj[0])
branch_kinetic = (F * T)**2 / (2 * M)
max_dev = np.max(abs(mix_traj - mix_exact))
max_dev_coh = np.max(abs(coh_traj - coh_exact))
assert momentum_error < 1e-3, momentum_error
assert np.max(abs(pop_traj - w1)) < 1e-3
assert max_dev < 0.4 * mix_exact[0], max_dev
assert mix_traj[-1] < 0.2 * mix_traj[0], mix_traj[-1]
assert max_dev_coh < 0.03, max_dev_coh
assert abs(v_first / v_branch - 1) < 0.2
assert abs(v_second / v_branch + 1) < 0.2


def half_time(series):
    return times[np.argmax(series < 0.5 * series[0])]


print("TWO-BRANCH MODEL (atomic units)")
print(f"M = {M:.0f}, sigma = {sigma}, forces +/-{F}, weights {w1}, {1 - w1:.1f}")
print(f"{n_traj} trajectories, time step {dt}, final time {T:.0f}")
j = np.argmin(abs(x - sigma))
print(f"Local rates at t = {times[200]:.0f}, x = {x[j]:.4f}:")
print(f"  Q = {middle['q'][j]:.4f}, rho1 = {middle['rho'][j]:.4f}")
print(f"  phase-gradient difference f1-f2 = {middle['relative'][j]:.4f}")
print(f"  accumulated force difference    = {2 * F * times[200]:.4f}")
print(f"  kept Q term      = {middle['kept'][j]:.4e}")
print(f"  dropped term     = {middle['dropped'][j]:.4e}")
print(f"  grid d(rho1)/dt  = {middle['lhs'][j]:.4e}")
print("t, rms dropped/kept, mean f1-f2, accumulated, law error:")
for index, data in ((100, early), (200, middle), (400, late)):
    print(f"  {times[index]:.0f}  {data['ratio']:.3f}  "
          f"{data['mean_relative']:.3f}  {2 * F * times[index]:.3f}  "
          f"{data['error']:.1e}")
print(f"population-1 change from uncorrected Q term: {spurious:.4f}")
print("t, separation/sigma, mean rho1*rho2: grid, trajectories")
for index in range(0, n_steps + 1, 100):
    separation = F * times[index]**2 / M
    print(f"  {times[index]:.0f}  {separation / sigma:.2f}  "
          f"{mix_exact[index]:.4f}  {mix_traj[index]:.4f}")
print(f"largest deviation of mean rho1*rho2: {max_dev:.4f}")
for name, series in (("rho1*rho2, grid", mix_exact),
                     ("rho1*rho2, trajectories", mix_traj),
                     ("ensemble coherence, grid", coh_exact),
                     ("ensemble coherence, trajectories", coh_traj)):
    h = half_time(series)
    print(f"half-time of {name}: {h:.0f} au = {h * fs_per_au:.2f} fs")
print(f"largest deviation of ensemble coherence: {max_dev_coh:.4f}")
print(f"final mean population 1: {pop_traj[-1]:.5f}")
print(f"fraction of trajectories on branch 1: {np.mean(on_first):.4f}")
print(f"branch speed F*t/M: {v_branch:.3e}")
print(f"trajectory group velocities: {v_first:.3e}, {v_second:.3e}")
print(f"single mean-field velocity without Q: {(2 * w1 - 1) * v_branch:.3e}")
print(f"mean energy error: {energy:.3e} hartree")
print(f"branch kinetic energy: {branch_kinetic:.3e} hartree")
print("PASS")
```

It prints:

```
AVOIDED-CROSSING MODEL (atomic units)
mass 2000, start momentum 25, time 260
diabatic a = 0.02, coupling c = 0.01, width 0.5, start x = -3
upper adiabatic population at that time: 0.2567
rms rate, nonadiabatic coupling term: 3.388e-03
rms rate, quantum-momentum term:      3.346e-04
rms rate, second-order D^2 term:      9.618e-05
relative error, exact population law: 1.6e-05
relative error, exact force law:      1.2e-05
TWO-BRANCH MODEL (atomic units)
M = 10000, sigma = 0.5, forces +/-0.02, weights 0.7, 0.3
300 trajectories, time step 2.0, final time 1600
Local rates at t = 400, x = 0.4980:
  Q = 0.7896, rho1 = 0.8147
  phase-gradient difference f1-f2 = 15.9491
  accumulated force difference    = 16.0000
  kept Q term      = 3.8027e-04
  dropped term     = 1.9274e-04
  grid d(rho1)/dt  = 5.7302e-04
t, rms dropped/kept, mean f1-f2, accumulated, law error:
  200  0.064  7.994  8.000  2.2e-05
  400  0.274  15.949  16.000  2.9e-05
  800  3.059  31.601  32.000  5.7e-05
population-1 change from uncorrected Q term: -0.1124
t, separation/sigma, mean rho1*rho2: grid, trajectories
  0  0.00  0.2100  0.2100
  200  0.16  0.2089  0.2089
  400  0.64  0.1930  0.1938
  600  1.44  0.1405  0.1503
  800  2.56  0.0668  0.0950
  1000  4.00  0.0169  0.0497
  1200  5.76  0.0018  0.0214
  1400  7.84  0.0001  0.0077
  1600  10.24  0.0000  0.0023
largest deviation of mean rho1*rho2: 0.0339
half-time of rho1*rho2, grid: 696 au = 16.84 fs
half-time of rho1*rho2, trajectories: 764 au = 18.48 fs
half-time of ensemble coherence, grid: 60 au = 1.45 fs
half-time of ensemble coherence, trajectories: 60 au = 1.45 fs
largest deviation of ensemble coherence: 0.0014
final mean population 1: 0.70000
fraction of trajectories on branch 1: 0.7000
branch speed F*t/M: 3.200e-03
trajectory group velocities: 3.186e-03, -3.168e-03
single mean-field velocity without Q: 1.280e-03
mean energy error: 1.939e-03 hartree
branch kinetic energy: 5.120e-02 hartree
PASS
```
